**Tunnelling exponents at equal equivalent oxide thickness**

The program tests the WKB exponent $S\propto k\sqrt m\,g(\Phi,V)$ for gate films with equal equivalent oxide thickness and equal voltage drop $V$. Here $k$ is the relative permittivity, $m$ the tunnelling mass in free-electron masses, $\Phi$ the barrier measured from the electron's energy, and $g$ the integral of the square root of the barrier over the forbidden region, divided by the film thickness. It asserts that the closed form of $g$ agrees with quadrature, and that $S$ agrees to within 0.12 with the decay found by solving the Schrödinger equation at single and double thickness. It also asserts the critical offset and mass at which the high-$k$ film ties with CaF2, and two cases in which a light mass alone or a low offset alone reverses the order. The confined level, the attempt rate and the image energy are each tested by a separate calculation. The output shows that the film with $k=20$ transmits about 800 times more than CaF2 with $k=6.8$, yet far less than the silica-like film with $k=3.9$. With confinement, two-band dispersion and image forces included, CaF2 keeps the larger exponent, but its advantage falls to a factor of about 90, and to about 19 for electrons at the Fermi circle. All material inputs are rough values, and traps, interlayers and hole currents are left out.

## Numerical verification

```python
"""Direct tunnelling through gate films at equal equivalent oxide thickness.

Result under test: with equal equivalent thickness T_eq and voltage drop V,
    S = 2 sqrt(2 m0)/hbar * (T_eq/3.9) * k * sqrt(m) * g(phi, V)
    g = 2/(3V) * [phi^1.5 - max(phi - V, 0)^1.5]
is the WKB exponent, so k*sqrt(m)*g ranks the films, not k alone.
k: relative permittivity; m: tunnelling mass / m0; phi: barrier in eV from
the electron energy at the emitter interface; V: drop in volts.
Lengths are in nm and energies in eV. Material inputs are rough values.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, digamma

H2 = c.hbar**2 / (2 * c.m_e * c.e) * 1e18        # hbar^2/(2 m0), eV nm^2
COUL = c.e / (4 * np.pi * c.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
K_REF, T_EQ, DROP = 3.9, 1.0, 0.5
M_CH, K_CH = 0.2, 9.0                            # GaN-like channel
# k, offset eV, mass, gap eV, optical permittivity, rough breakdown MV/cm
FILMS = {
    "silica-like": (3.9, 2.6, 0.40, 9.0, 2.1, 10.0),
    "CaF2": (6.8, 2.3, 1.00, 12.0, 2.05, 5.0),
    "high-k": (20.0, 1.1, 0.15, 5.8, 4.0, 4.0),
}


def thickness(k):
    return T_EQ * k / K_REF


def g_mean(phi, v):
    return 2 / (3 * v) * (phi**1.5 - max(phi - v, 0.0)**1.5)


def exponent(k, phi, m, v=DROP):
    return 2 * thickness(k) * np.sqrt(m / H2) * g_mean(phi, v)


def image_energy(s, t, eps):
    """Image energy between two metal planes, s = x/t."""
    return COUL / (4 * eps * t) * (2 * np.euler_gamma
                                   + digamma(s) + digamma(1 - s))


GRID = (np.arange(20000) + 0.5) / 20000


def barrier(film, image):
    k, phi, m, gap, eps, _ = film
    u = phi - DROP * GRID
    return u + image_energy(GRID, thickness(k), eps) if image else u


def corrected_exponent(film, level=0.0, kpar2=0.0, two_band=False, image=False):
    k, phi, m, gap, eps, _ = film
    u = barrier(film, image) - level
    shape = u * (1 - u / gap) if two_band else u
    kappa2 = m * shape / H2 + kpar2
    return 2 * thickness(k) * np.mean(np.sqrt(np.maximum(kappa2, 0)))


# Emitter: sheet charge and lowest level of a triangular well
disp = K_REF * c.epsilon_0 * DROP / (T_EQ * 1e-9)     # C/m^2
density = disp / c.e * 1e-18                          # per nm^2
well_field = 0.5 * disp / (c.epsilon_0 * K_CH) * 1e-9  # V/nm, half surface field
level = -ai_zeros(1)[0][0] * (H2 / M_CH * well_field**2)**(1 / 3)
kf2 = 2 * np.pi * density
fermi = H2 * kf2 / M_CH
p_level = np.sqrt(2 * M_CH * c.m_e * level * c.e)
attempt = c.e * well_field * 1e9 / (2 * p_level)      # 1/s


def transmission(t, phi, m, v=DROP, kinetic=level, slices=3000):
    """Numerical transmission; psi and psi'/m are continuous."""
    d = t / slices
    x = (np.arange(slices) + 0.5) / slices
    q = np.sqrt((m * (phi - v * x) / H2).astype(complex))
    ch, sh = np.cosh(q * d), np.sinh(q * d)
    k_in = np.sqrt(M_CH * kinetic / H2)
    k_out = np.sqrt(M_CH * (kinetic + v) / H2)
    psi, flux = 1.0 + 0j, 1j * k_out / M_CH
    for j in range(slices - 1, -1, -1):
        psi, flux = (psi * ch[j] - m * flux * sh[j] / q[j],
                     flux * ch[j] - psi * q[j] * sh[j] / m)
    incoming = 0.5 * (psi + flux * M_CH / (1j * k_in))
    return k_out / k_in / abs(incoming)**2


def numerical_decay(k, phi, m):
    t = thickness(k)
    return np.log(transmission(t, phi, m) / transmission(2 * t, phi, m))


# --- Tests of the closed forms ---
for phi, v in ((2.3, 0.5), (1.1, 0.5), (0.35, 0.5), (0.8, 2.0)):
    end = min(1.0, phi / v)
    integral = quad(lambda s: np.sqrt(max(phi - v * s, 0)), 0, end)[0]
    assert abs(integral - g_mean(phi, v)) < 1e-7


def delta(phi):
    """Relative lowering of g below the square root of the mean barrier."""
    return DROP**2 / (96 * (phi - DROP / 2)**2)


for phi in (1.1, 2.3):
    series = np.sqrt(phi - DROP / 2) * (1 - delta(phi))
    assert abs(series / g_mean(phi, DROP) - 1) < 2e-4

S, T = {}, {}
for name, (k, phi, m, *_rest) in FILMS.items():
    S[name] = exponent(k, phi, m)
    T[name] = transmission(thickness(k), phi, m)
    # residual: higher-order WKB terms and slight prefactor change
    assert abs(numerical_decay(k, phi, m) - S[name]) < 0.12
assert T["CaF2"] < T["high-k"] < T["silica-like"]

# --- Ties and single-cause reversals ---
k1, phi1, m1 = FILMS["CaF2"][:3]
k2, phi2, m2 = FILMS["high-k"][:3]
S1, S2 = S["CaF2"], S["high-k"]
phi_tie = brentq(lambda p: exponent(k2, p, m2) - S1, 0.05, 6)
m_tie = brentq(lambda m: exponent(k2, phi2, m) - S1, 0.001, 3)
phi_alone = brentq(lambda p: exponent(k2, p, m1) - S1, 0.05, 6)
m_alone = brentq(lambda m: exponent(k2, phi1, m) - S1, 0.001, 3)
caf2_phi_tie = brentq(lambda p: exponent(k1, p, m1) - S2, 0.05, 6)
caf2_m_tie = brentq(lambda m: exponent(k1, phi1, m) - S2, 0.001, 3)
ratio2 = (k1 / k2)**2
phi_mean = DROP / 2 + ratio2 * m1 / m2 * (phi1 - DROP / 2)
m_mean = ratio2 * m1 * (phi1 - DROP / 2) / (phi2 - DROP / 2)
# g enters squared, so its relative correction counts twice in each tie
phi_fine = DROP / 2 + (phi_mean - DROP / 2) * (
    (1 - delta(phi1)) / (1 - delta(phi_mean)))**2
m_fine = m_mean * ((1 - delta(phi1)) / (1 - delta(phi2)))**2
assert abs(phi_fine / phi_tie - 1) < 3e-4
assert abs(m_fine / m_tie - 1) < 3e-4
decay1 = numerical_decay(k1, phi1, m1)
assert abs(numerical_decay(k2, phi_tie, m2) - decay1) < 0.15
assert abs(numerical_decay(k2, phi2, m_tie) - decay1) < 0.15
T_light = transmission(thickness(k2), phi1, 0.08)
T_low = transmission(thickness(k2), 0.35, m1)
T_same = transmission(thickness(k2), phi1, m1)
assert T_light > T["CaF2"] and T_low > T["CaF2"] > T_same

# --- Tests of the correction formulas ---
n_grid, box = 2000, 20.0
dx = box / (n_grid + 1)
xs = dx * np.arange(1, n_grid + 1)
diag = 2 * H2 / M_CH / dx**2 + well_field * xs
off = np.full(n_grid - 1, -H2 / M_CH / dx**2)
fd = eigh_tridiagonal(diag, off, select="i", select_range=(0, 0))[0][0]
assert abs(fd / level - 1) < 1e-3
# substitution x = x_turn*(1-y^2) removes the turning-point singularity
x_turn = level / well_field * 1e-9


def inverse_speed(y):
    x = x_turn * (1 - y * y)
    energy = c.e * (level - well_field * 1e9 * x)
    return 2 * x_turn * y / np.sqrt(2 * energy / (M_CH * c.m_e))


one_way = quad(inverse_speed, 1e-5, 1)[0]
assert abs(2 * one_way * attempt - 1) < 1e-3
n_im = np.arange(1, 200001)
s0, t0, e0 = 0.3, 2.0, 3.0
images = np.sum(2 / n_im - 1 / (n_im - s0) - 1 / (n_im + s0)) - 1 / s0
assert abs(COUL / (4 * e0 * t0) * images - image_energy(s0, t0, e0)) < 1e-6

# --- Output ---
print(f"T_eq = {T_EQ:.1f} nm, drop = {DROP:.1f} V")
print(f"channel: mass {M_CH} m0, permittivity {K_CH}")
print(f"displacement = {disp * 100:.3f} uC/cm2")
print(f"sheet density = {density * 1e14:.3e} cm^-2")
for name, (k, phi, m, gap, eps, bd) in FILMS.items():
    t = thickness(k)
    field = DROP / t * 10
    print(f"{name}: k {k}, offset {phi} eV, mass {m} m0")
    print(f"  gap {gap} eV, optical permittivity {eps}")
    print(f"  t {t:.3f} nm, g {g_mean(phi, DROP):.4f} eV^0.5")
    print(f"  k sqrt(m) g {k*np.sqrt(m)*g_mean(phi, DROP):.3f} eV^0.5")
    print(f"  S {S[name]:.2f}, numerical T {T[name]:.2e}")
    print(f"  field {field:.2f} MV/cm; rough breakdown {bd} MV/cm")
print(f"exp(S_CaF2 - S_high-k) = {np.exp(S1 - S2):.3g}")
print(f"numerical T ratio high-k/CaF2 = {T['high-k'] / T['CaF2']:.3g}")
print(f"high-k S with CaF2 mass only = {exponent(k2, phi2, m1):.2f}")
print(f"high-k S with CaF2 offset only = {exponent(k2, phi1, m2):.2f}")
print(f"high-k S with both = {exponent(k2, phi1, m1):.2f}")
print(f"(k_CaF2/k_high-k)^2 = {ratio2:.4f}")
print(f"high-k offset for tie = {phi_tie:.3f} eV (mean {phi_mean:.3f})")
print(f"high-k mass for tie = {m_tie:.3f} m0 (mean {m_mean:.3f})")
print(f"tie by offset alone = {phi_alone:.3f} eV (CaF2 mass)")
print(f"tie by mass alone = {m_alone:.4f} m0 (CaF2 offset)")
print(f"CaF2 offset at which it ties = {caf2_phi_tie:.3f} eV")
print(f"CaF2 mass at which it ties = {caf2_m_tie:.3f} m0")
print(f"T, k=20: mass 0.08, 2.3 eV {T_light:.2e}")
print(f"T, k=20: mass 1.0, 0.35 eV {T_low:.2e}")
print(f"confined level {level:.3f} eV, Fermi energy {fermi:.3f} eV")
print(f"attempt rate = {attempt:.2e} s^-1")
all_on = dict(level=level, two_band=True, image=True)
S_all = {}
for name in ("CaF2", "high-k"):
    f = FILMS[name]
    a = corrected_exponent(f, level=level)
    b = corrected_exponent(f, two_band=True)
    d = corrected_exponent(f, image=True)
    S_all[name] = corrected_exponent(f, **all_on)
    edge = corrected_exponent(f, level=level + fermi, kpar2=kf2,
                              two_band=True, image=True)
    print(f"{name} S: level {a:.2f}, two-band {b:.2f}, image {d:.2f}")
    print(f"  all three {S_all[name]:.2f}; at Fermi circle {edge:.2f}")
    j_tun = disp * attempt * np.exp(-S_all[name]) * 1e-4
    top = barrier(f, True).max() - level - fermi
    print(f"  tunnel current {j_tun:.2e} A/cm2; top {top:.3f} eV")
    rich = 4 * np.pi * c.e * M_CH * c.m_e * c.k**2 / c.h**3 * 1e-4
    j_over = [rich * tk**2 * np.exp(-top * c.e / (c.k * tk))
              for tk in (300, 425)]
    print(f"  over barrier, 300 K {j_over[0]:.1e}, 425 K {j_over[1]:.1e} A/cm2")
    S_all[name + " edge"] = edge
assert S_all["CaF2"] > S_all["high-k"]
assert S_all["CaF2 edge"] > S_all["high-k edge"]
print("verified")
```

Running it gives:

```
T_eq = 1.0 nm, drop = 0.5 V
channel: mass 0.2 m0, permittivity 9.0
displacement = 1.727 uC/cm2
sheet density = 1.078e+13 cm^-2
silica-like: k 3.9, offset 2.6 eV, mass 0.4 m0
  gap 9.0 eV, optical permittivity 2.1
  t 1.000 nm, g 1.5322 eV^0.5
  k sqrt(m) g 3.779 eV^0.5
  S 9.93, numerical T 1.52e-04
  field 5.00 MV/cm; rough breakdown 10.0 MV/cm
CaF2: k 6.8, offset 2.3 eV, mass 1.0 m0
  gap 12.0 eV, optical permittivity 2.05
  t 1.744 nm, g 1.4309 eV^0.5
  k sqrt(m) g 9.730 eV^0.5
  S 25.56, numerical T 2.87e-11
  field 2.87 MV/cm; rough breakdown 5.0 MV/cm
high-k: k 20.0, offset 1.1 eV, mass 0.15 m0
  gap 5.8 eV, optical permittivity 4.0
  t 5.128 nm, g 0.9186 eV^0.5
  k sqrt(m) g 7.115 eV^0.5
  S 18.69, numerical T 2.31e-08
  field 0.97 MV/cm; rough breakdown 4.0 MV/cm
exp(S_CaF2 - S_high-k) = 963
numerical T ratio high-k/CaF2 = 805
high-k S with CaF2 mass only = 48.27
high-k S with CaF2 offset only = 29.12
high-k S with both = 75.19
(k_CaF2/k_high-k)^2 = 0.1156
high-k offset for tie = 1.831 eV (mean 1.830)
high-k mass for tie = 0.281 m0 (mean 0.279)
tie by offset alone = 0.512 eV (CaF2 mass)
tie by mass alone = 0.1156 m0 (CaF2 offset)
CaF2 offset at which it ties = 1.350 eV
CaF2 mass at which it ties = 0.535 m0
T, k=20: mass 0.08, 2.3 eV 7.30e-10
T, k=20: mass 1.0, 0.35 eV 9.74e-07
confined level 0.306 eV, Fermi energy 0.129 eV
attempt rate = 6.50e+13 s^-1
CaF2 S: level 23.57, two-band 23.27, image 19.52
  all three 16.30; at Fermi circle 15.63
  tunnel current 9.37e+00 A/cm2; top 1.370 eV
  over barrier, 300 K 2.1e-17, 425 K 2.4e-10 A/cm2
high-k S: level 14.88, two-band 17.25, image 16.48
  all three 11.81; at Fermi circle 12.71
  tunnel current 8.33e+02 A/cm2; top 0.476 eV
  over barrier, 300 K 2.1e-02, 425 K 9.7e+00 A/cm2
verified
```
